\section*{The Liechtenstein exchange formula, with the $180^\circ$ bond of NiO as illustration}

The goal is a formula for the Heisenberg coupling between two magnetic sites, expressed through the Green functions of one collinear state. Cover the text below each \textbf{Predict} prompt and answer before you read on.

\subsection*{1. Premises and conventions}

\textbf{Spin model.} Unit vectors $\mathbf e_i$ give the directions of the local spins, and
\begin{equation}
H=-\sum_{i\neq j}J_{ij}\,\mathbf e_i\cdot\mathbf e_j ,\qquad J_{ij}=J_{ji}.
\end{equation}
The sum counts each pair twice, so a pair contributes $-2J_{ij}\,\mathbf e_i\cdot\mathbf e_j$. Positive $J_{ij}$ favours parallel spins.

\textbf{Electrons.} The basis is a finite set of $M/2$ orthonormal, real Wannier functions, each with two spin states, and spin--orbit coupling is absent. The one-electron Hamiltonian is
\begin{equation}
h=h_0\otimes 1+\frac12\sum_i \Delta_i\otimes(\mathbf e_i\cdot\boldsymbol\sigma).
\end{equation}
Here $h_0$ is a real symmetric matrix that contains hopping and spin-independent levels. The real symmetric matrix $\Delta_i$ acts on the orbitals of site $i$. It is the potential for spin parallel to $\mathbf e_i$ minus the potential for spin antiparallel to $\mathbf e_i$. A negative $\Delta_i$ therefore lowers the parallel level.

\textbf{Frozen potentials.} When the spins are rotated, $h_0$ and all $\Delta_i$ keep their values. The energy of a rotated configuration is taken to be the one-electron grand potential at zero temperature,
\begin{equation}
\Omega=\sum_{E_n<E_F}(E_n-E_F),
\end{equation}
where $E_n$ are the eigenvalues of $h$ and $E_F$ does not coincide with any of them.

\textbf{Reference state.} The spins are collinear: $\mathbf e_i=\eta_i\hat{\mathbf z}$ with $\eta_i=\pm1$. Then $h$ splits into $h^{\uparrow}$ and $h^{\downarrow}$, with retarded Green functions
\begin{equation}
G^{\sigma}(E)=(E+i0^+-h^{\sigma})^{-1}.
\end{equation}
The arrows refer to the global $z$ axis, and $G_{ij}$ is the block of $G$ between the orbitals of sites $i$ and $j$.

\subsection*{2. From levels to a logarithm}

\textbf{Predict:} how can the number of levels below $E$ be read off from the phase of $\det(E+i0^+-h)$?

Each factor $E+i0^+-E_n$ has phase $\pi$ if $E<E_n$ and phase $0$ if $E>E_n$. Adding the phases of all $M$ factors gives the number of levels above $E$, multiplied by $\pi$. The number below is therefore
\begin{equation}
N(E)=M-\frac1\pi\,\mathrm{Im}\,\ln\det(E+i0^+-h).
\end{equation}
Choose an energy $E_b$ below all levels. A level $E_n<E_F$ adds one to $N$ over an interval of length $E_F-E_n$, so
\begin{equation}
\Omega=-\int_{E_b}^{E_F}N(E)\,dE
=-M(E_F-E_b)+\frac1\pi\,\mathrm{Im}\int_{E_b}^{E_F}\ln\det(E+i0^+-h)\,dE .
\end{equation}
The first term does not depend on the spin directions.

\subsection*{3. Expansion in a small perturbation}

Let rotations change $h$ into $h+V$. The determinant factorises:
\begin{equation}
\det(z-h-V)=\det(z-h)\,\det(1-GV),\qquad G=(z-h)^{-1}.
\end{equation}

\textbf{Predict:} what are the first two terms of $\ln\det(1-GV)$?

From $\ln\det=\mathrm{Tr}\ln$ and the series of the logarithm,
\begin{equation}
\ln\det(1-GV)=-\mathrm{Tr}\,GV-\frac12\,\mathrm{Tr}\,GVGV-\dots
\end{equation}
On the real axis $G$ has poles, so the smallness of $GV$ needs care. The logarithm is analytic in the upper half-plane. The energy path can therefore be bent upwards between $E_b$ and $E_F$ so that it keeps a finite distance from every level. On this path $GV$ is small whenever $V$ is small enough, and the series may be integrated term by term. Each term is again analytic in the upper half-plane, so the path can afterwards be returned to $E+i0^+$. Hence
\begin{equation}
\delta\Omega=-\frac1\pi\,\mathrm{Im}\int_{E_b}^{E_F}
\mathrm{Tr}\Big[GV+\frac12\,GVGV+\dots\Big]dE .
\end{equation}
Below all levels the Green functions of the collinear state are real. The lower limit can thus be moved down without changing the imaginary parts needed below, and from here on it is left unwritten.

\subsection*{4. Isolating one pair}

Tilt each spin by a small vector $\mathbf u_i$ perpendicular to $\hat{\mathbf z}$:
\begin{equation}
\mathbf e_i=\mathbf u_i+\eta_i\sqrt{1-u_i^2}\,\hat{\mathbf z}.
\end{equation}
The perturbation on site $i$ is
\begin{equation}
V_i=\frac12\Delta_i\otimes\Big[\mathbf u_i\cdot\boldsymbol\sigma-\frac12\eta_iu_i^2\sigma_z+\dots\Big].
\end{equation}

\textbf{Predict:} which part of $\delta\Omega$ contains the product of one component of $\mathbf u_i$ and one component of $\mathbf u_j$, with $i\neq j$?

The term $\mathrm{Tr}\,GV$ is a sum over single sites, so it has no such product. In $\mathrm{Tr}\,GVGV$ the product arises from the parts linear in $\mathbf u$. The orders $(i,j)$ and $(j,i)$ give equal traces by cyclic permutation, and their sum cancels the prefactor $\frac12$:
\begin{equation}
\delta\Omega_{ij}=-\frac1{4\pi}\,\mathrm{Im}\int^{E_F}
\mathrm{Tr}\big[\Delta_i(\mathbf u_i\cdot\boldsymbol\sigma)\,G_{ij}\,
\Delta_j(\mathbf u_j\cdot\boldsymbol\sigma)\,G_{ji}\big]dE .
\end{equation}
The factor $\frac14$ comes from the two factors $\frac12$ in $V_i$ and $V_j$.

\subsection*{5. The spin trace}

A transverse Pauli matrix flips the spin. With $u^{\pm}=u_x\pm iu_y$, its elements are $\langle\uparrow|\mathbf u\cdot\boldsymbol\sigma|\downarrow\rangle=u^-$ and $\langle\downarrow|\mathbf u\cdot\boldsymbol\sigma|\uparrow\rangle=u^+$.

\textbf{Predict:} can both Green functions in the trace carry the same spin?

They cannot, because one flip separates them. The trace is
\begin{equation}
u_i^+u_j^-\,A^{\uparrow\downarrow}+u_i^-u_j^+\,A^{\downarrow\uparrow},
\qquad
A^{\sigma\sigma'}=\mathrm{Tr}_L\big[\Delta_iG^{\sigma}_{ij}\Delta_jG^{\sigma'}_{ji}\big],
\end{equation}
where $\mathrm{Tr}_L$ runs over orbitals. Since $h^\sigma$ is real and symmetric, $(G^\sigma_{ij})^{T}=G^\sigma_{ji}$. A matrix and its transpose have the same trace, so
\begin{equation}
A^{\downarrow\uparrow}
=\mathrm{Tr}_L\big[(G^{\uparrow}_{ji})^T\Delta_j(G^{\downarrow}_{ij})^T\Delta_i\big]
=\mathrm{Tr}_L\big[G^{\uparrow}_{ij}\Delta_jG^{\downarrow}_{ji}\Delta_i\big]
=A^{\uparrow\downarrow}.
\end{equation}
With $u_i^+u_j^-+u_i^-u_j^+=2\,\mathbf u_i\cdot\mathbf u_j$ the pair energy becomes
\begin{equation}
\delta\Omega_{ij}=-\frac{\mathbf u_i\cdot\mathbf u_j}{2\pi}\,
\mathrm{Im}\int^{E_F}\mathrm{Tr}_L\big[\Delta_iG^{\uparrow}_{ij}\Delta_jG^{\downarrow}_{ji}\big]dE .
\end{equation}

\subsection*{6. Matching to the spin model}

The spin model gives the pair energy
\begin{equation}
-2J_{ij}\,\mathbf e_i\cdot\mathbf e_j
=-2J_{ij}\Big[\mathbf u_i\cdot\mathbf u_j+\eta_i\eta_j\sqrt{(1-u_i^2)(1-u_j^2)}\Big].
\end{equation}
To second order, the square root contains $u_i^2$ and $u_j^2$ but no product of a component of $\mathbf u_i$ with one of $\mathbf u_j$. The bilinear term is therefore $-2J_{ij}\,\mathbf u_i\cdot\mathbf u_j$, and comparison yields the Liechtenstein formula:
\begin{equation}
\boxed{J_{ij}=\frac1{4\pi}\,\mathrm{Im}\int^{E_F}dE\;
\mathrm{Tr}_L\big[\Delta_i\,G^{\uparrow}_{ij}(E)\,\Delta_j\,G^{\downarrow}_{ji}(E)\big]}
\end{equation}

\textbf{Predict:} what changes if the splitting is measured along the global axis, as $D_i=V_i^{\uparrow}-V_i^{\downarrow}$?

Since $D_i=\eta_i\Delta_i$, the formula acquires a factor $\eta_i\eta_j$ when it is written with $D_i$ and $D_j$. For an antiparallel pair this factor is $-1$. The boxed form uses the splittings in the local frames.

\subsection*{7. A Wannier model of the Ni--O--Ni bond}

In rock salt NiO, take two Ni sites separated by one cubic lattice constant $a=4.171$~\AA\ (compiled value, Liu 2019) along $z$, with an O site midway. In antiferromagnetic order of type II the sign $\eta$ changes by $\cos(\mathbf Q\cdot\mathbf R)$ between Ni sites separated by $\mathbf R$, where $\mathbf Q=(\pi/a)(1,1,1)$. For $\mathbf R=a\hat{\mathbf z}$ this is $\cos\pi=-1$, so the two spins are antiparallel. Set $\eta_1=1$ and $\eta_2=-1$.

The model system retains three Wannier functions: $d_{3z^2-r^2}$ on each Ni site and $p_z$ on the O site. Its parameters are assumed:
\begin{itemize}
\item The hopping is $t$ from $d_1$ to $p$ and $-t$ from $p$ to $d_2$. The signs differ because $p_z$ is odd under reflection through the O site.
\item The local splitting is $\Delta_1=\Delta_2=-B$ with $B>0$, and the O orbital has no splitting.
\item The $p$ level is the zero of energy. The $d$ level for spin antiparallel to the local moment lies at $C>0$, and the parallel one at $C-B$.
\end{itemize}
In the order $(d_1,p,d_2)$,
\begin{equation}
h^{\uparrow}=\begin{pmatrix}C-B&t&0\\ t&0&-t\\ 0&-t&C\end{pmatrix},
\end{equation}
and $h^{\downarrow}$ follows by exchanging the two $d$ levels. The Fermi energy lies between the second and the third level of each spin, so the model holds four electrons.

\textbf{Predict:} the two Ni orbitals have no direct hopping. To which power of $t$ does the element $G_{12}$ between them start?

Inverting the matrix $E-h^{\uparrow}$ by cofactors gives
\begin{equation}
G^{\uparrow}_{12}=-\frac{t^2}{D(E)},\qquad
D(E)=E(E-C+B)(E-C)-t^2(2E-2C+B).
\end{equation}
The path through oxygen supplies the factor $t^2$. Exchange of the $d$ levels leaves $D$ unchanged, so $G^{\downarrow}_{21}=-t^2/D$ as well. The boxed formula becomes
\begin{equation}
J=\frac{B^2t^4}{4\pi}\,\mathrm{Im}\int^{E_F}\frac{dE}{D(E+i0^+)^2}.
\end{equation}

\subsection*{8. The energy integral}

For $t\neq0$ the matrix $h^\uparrow$ is tridiagonal with nonzero off-diagonal elements, so its eigenvalues $E_1<E_2<E_3$ are distinct. They are the roots of $D$, and
\begin{equation}
\frac1{D^2}=\sum_{n=1}^3\left[\frac{R_n}{E-E_n}+\frac{S_n}{(E-E_n)^2}\right]
\end{equation}
with real $R_n$ and $S_n$.

\textbf{Predict:} which of these terms contribute to the imaginary part?

A double pole integrates to $-1/(E-E_n)$, which is real at both limits. A simple pole gives $-\pi R_n$ if $E_n<E_F$ and zero otherwise. Moreover $1/D^2$ falls off as $E^{-6}$, so the coefficient of $1/E$ at large $E$ must vanish: $R_1+R_2+R_3=0$. Therefore
\begin{equation}
\mathrm{Im}\int^{E_F}\frac{dE}{D^2}=-\pi(R_1+R_2)=\pi R_3 .
\end{equation}
The residue at the double pole $E_3$ is a derivative. With $E_{31}=E_3-E_1$ and $E_{32}=E_3-E_2$,
\begin{equation}
R_3=\frac{d}{dE}\,\frac1{(E-E_1)^2(E-E_2)^2}\bigg|_{E_3}
=-\frac{2}{E_{31}^2E_{32}^2}\left(\frac1{E_{31}}+\frac1{E_{32}}\right).
\end{equation}
The coupling of the model is thus
\begin{equation}
J=-\frac{B^2t^4}{2E_{31}^2E_{32}^2}\left(\frac1{E_{31}}+\frac1{E_{32}}\right).
\end{equation}
Every factor after the minus sign is positive, so $J<0$ and the bond favours antiparallel spins.

\textbf{Predict:} what remains when $t$ is small?

To leading order the level differences take their values at $t=0$. The highest level is then $C$, and the other two are $0$ and $C-B$, so the differences are $C$ and $B$. The expression is symmetric in $E_{31}$ and $E_{32}$, so the order of the two lower levels does not matter:
\begin{equation}
J\simeq-\frac{t^4}{2C^2}\left(\frac1B+\frac1C\right).
\end{equation}

\subsection*{9. Numerical illustration}

Assume $t=1.2$~eV, $B=8$~eV and $C=6$~eV for the model bond. Diagonalising $h^\uparrow$ gives
\begin{equation}
E_1=-2.59\ \text{eV},\qquad E_2=0.356\ \text{eV},\qquad E_3=6.24\ \text{eV}.
\end{equation}
The formula of Section 8 then yields
\begin{equation}
J=-6.97\ \text{meV},
\end{equation}
while the leading term in $t$ gives $-8.40$~meV, which is larger in magnitude.

\textbf{Predict:} how can this number be checked without a Green function?

Tilt both spins towards the same side, $\mathbf u_1=\mathbf u_2=u\hat{\mathbf x}$. Then $\mathbf e_1\cdot\mathbf e_2=-1+2u^2$, and the spin model predicts an energy increase of $-4Ju^2$. For $u=0.01$, diagonalise the full $6\times6$ Hamiltonian and add its four lowest levels. Their sum exceeds that of the collinear state by $2.79$~$\mu$eV. Division by $-4u^2$ gives $J=-6.97$~meV, in agreement with the Green-function result to within one part in a thousand.